# Why Germanium Acceptors Share Infrared Line Spacings but Not Ionization Energies: a program that tests the result

```python
"""Group-III acceptors in Ge: why infrared line spacings nearly coincide.

Result under test: a short-range core potential changes the binding of the even
ground level, but hardly that of the odd levels reached by dipole absorption, so
the lines shift together and their spacings stay nearly the same.
Model (lengths in a*, energies in Ry*):
  H = k^2 [1 - mu*Lambda] - 2/r - depth*exp(-r^2/range^2)
  Lambda = (khat.J)^2 - 5/4, J = 3/2; L = envelope angular momentum, F = L + J.
  mu = (4 g2 + 6 g3)/(5 g1), with g1, g2, g3 the Luttinger parameters.
F2 denotes 2F. Binding energies are positive.
"""
from functools import lru_cache
from math import factorial
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import gamma, lpmv, roots_laguerre, eval_genlaguerre
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan

# Rough typical values for germanium
g1, g2, g3, eps = 13.4, 4.2, 5.7, 15.4
split_off_meV = 290.0
mu = (4 * g2 + 6 * g3) / (5 * g1)
Ry = sc.value("Rydberg constant times hc in eV") * 1e3 / (g1 * eps**2)  # meV
a_star = sc.value("Bohr radius") * 1e9 * g1 * eps                       # nm


@lru_cache(None)
def cg(L, m, ms2, F2, M2):
    return float(clebsch_gordan(L, Rational(3, 2), Rational(F2, 2),
                                m, Rational(ms2, 2), Rational(M2, 2)))


@lru_cache(None)
def lam(F2, L, Lp):
    """Angular matrix element of Lambda from helicity amplitudes."""
    total = sum(cg(L, 0, h, F2, h) * cg(Lp, 0, h, F2, h) * (h * h / 4 - 1.25)
                for h in (3, 1, -1, -3) if abs(h) <= F2)
    return np.sqrt((2 * L + 1) * (2 * Lp + 1)) / (F2 + 1) * total


# ---------- Gaussian basis; kinetic energy evaluated in momentum space ----------
alpha = 0.003 * 2.0 ** np.arange(26)
alpha_k = 1 / (4 * alpha)
NB = len(alpha)


def radial(L, Lp, power, a, extra=0.0):
    """Integral of r^(2+power) exp(-extra r^2) between normalized Gaussians."""
    def norm(l):
        return np.sqrt(2 * (2 * a) ** (l + 1.5) / gamma(l + 1.5))
    half = (L + Lp + 3 + power) / 2
    integral = gamma(half) / (2 * (a[:, None] + a[None, :] + extra) ** half)
    return norm(L)[:, None] * norm(Lp)[None, :] * integral


def channels(F2, parity):
    if parity == "even":
        return (0, 2)
    return (1,) if F2 == 1 else (1, 3)


def solve(F2, parity, coupling=mu, depth=0.0, width=1.0):
    """Energies and vectors; depth in Ry*, width in a*."""
    Ls = channels(F2, parity)
    n = len(Ls) * NB
    H, S = np.zeros((n, n)), np.zeros((n, n))
    for i, L in enumerate(Ls):
        for j, Lp in enumerate(Ls):
            block = np.s_[i * NB:(i + 1) * NB, j * NB:(j + 1) * NB]
            H[block] = (float(L == Lp) - coupling * lam(F2, L, Lp)) \
                * radial(L, Lp, 2, alpha_k)
            if L == Lp:
                S[block] = radial(L, L, 0, alpha)
                H[block] += -2 * radial(L, L, -1, alpha) \
                    - depth * radial(L, L, 0, alpha, 1 / width**2)
    return eigh(H, S)


def expect(vector, parity, F2, power=0, extra=0.0):
    return sum(vector[i * NB:(i + 1) * NB] @ radial(L, L, power, alpha, extra)
               @ vector[i * NB:(i + 1) * NB]
               for i, L in enumerate(channels(F2, parity)))


# ---------- Test: hydrogen limit and the single-channel F = 1/2 level ----------
assert np.allclose(solve(3, "even", 0.0)[0][0], -1, atol=1e-4)
assert np.allclose(solve(1, "odd", 0.0)[0][:2], [-1 / 4, -1 / 9], atol=1e-4)
assert abs(solve(1, "odd")[0][0] + 1 / (4 * (1 + mu))) < 1e-4


# ---------- Test: coupled levels in a Laguerre basis, real-space operators ----------
def laguerre_ground(F2, parity, decay, size=28):
    x, w = roots_laguerre(80)
    r = x / (2 * decay)
    weight = w * r**2
    Ls = channels(F2, parity)
    funcs = []
    for L in Ls:
        s = L if L < 2 else L - 1       # allowed leading power at the origin
        a = 2 * s + 2

        def poly(shift):
            return np.array([(-1) ** shift * eval_genlaguerre(n - shift, a + shift, x)
                             if n >= shift else 0 * x for n in range(size)])
        p0, p1, p2 = poly(0), poly(1), poly(2)
        g = s / x - 0.5
        f = x**s * p0
        d = 2 * decay * x**s * (p1 + g * p0)
        dd = 4 * decay**2 * x**s * (p2 + 2 * g * p1 + (g * g - s / x**2) * p0)
        nrm = np.sqrt((f**2 * weight).sum(1))[:, None]
        funcs.append((f / nrm, d / nrm, dd / nrm))
    H = np.zeros((2 * size, 2 * size))
    S = np.zeros_like(H)
    for i, L in enumerate(Ls):
        f, d, dd = funcs[i]
        blk = slice(i * size, (i + 1) * size)
        kin = -(dd + 2 * d / r - L * (L + 1) * f / r**2)
        h = (f * weight) @ ((1 - mu * lam(F2, L, L)) * kin - 2 * f / r).T
        H[blk, blk] = (h + h.T) / 2
        S[blk, blk] = (f * weight) @ f.T
    L = Ls[0]
    f, d, dd = funcs[0]
    raised = dd - (2 * L + 1) * d / r + L * (L + 2) * f / r**2
    off = mu * lam(F2, L, L + 2) * (funcs[1][0] * weight) @ raised.T
    H[size:, :size] = off
    H[:size, size:] = off.T
    return eigh(H, S, eigvals_only=True)[0]


cross_checks = []
for label, F2, parity, decay in (("1S3/2", 3, "even", 2.0), ("2P3/2", 3, "odd", 1.5),
                                 ("2P5/2", 5, "odd", 1.3)):
    e_gauss = solve(F2, parity)[0][0]
    e_lag = laguerre_ground(F2, parity, decay)
    assert abs(e_gauss - e_lag) < 1e-3, (label, e_gauss, e_lag)
    cross_checks.append((label, -e_gauss * Ry, -e_lag * Ry))

# ---------- Angular quadrature with the full cubic Luttinger matrix ----------
ct, wt = np.polynomial.legendre.leggauss(10)
phi = 2 * np.pi * np.arange(20) / 20
CT, PH = [q.ravel() for q in np.meshgrid(ct, phi, indexing="ij")]
WT = np.repeat(wt, 20) * 2 * np.pi / 20
ST = np.sqrt(1 - CT**2)
direction = np.array([ST * np.cos(PH), ST * np.sin(PH), CT])


def Y(l, m):
    k = abs(m)
    y = np.sqrt((2 * l + 1) / (4 * np.pi) * factorial(l - k) / factorial(l + k)) \
        * lpmv(k, l, CT) * np.exp(1j * k * PH)
    return y if m >= 0 else (-1) ** k * y.conj()


def spinor(L, F2):
    out = np.zeros((F2 + 1, 4, len(CT)), complex)
    for i, M2 in enumerate(range(F2, -F2 - 1, -2)):
        for s, ms2 in enumerate((3, 1, -1, -3)):
            m = (M2 - ms2) // 2
            if abs(m) <= L:
                out[i, s] = cg(L, m, ms2, F2, M2) * Y(L, m)
    return out


ms = np.array([1.5, 0.5, -0.5, -1.5])
Jplus = np.diag(np.sqrt(3.75 - ms[1:] * (ms[1:] + 1)), 1).astype(complex)
J = [(Jplus + Jplus.T) / 2, (Jplus - Jplus.T) / 2j, np.diag(ms).astype(complex)]
cubic = np.zeros((len(CT), 4, 4), complex) + (g1 + 2.5 * g2) * np.eye(4)
for i in range(3):
    cubic -= 2 * g2 * (direction[i]**2)[:, None, None] * (J[i] @ J[i])
    for j in range(i):
        cubic -= 2 * g3 * (direction[i] * direction[j])[:, None, None] \
            * (J[i] @ J[j] + J[j] @ J[i])
cubic /= g1


def angular_block(L, Lp, F2):
    return np.einsum("msp,pst,ntp,p->mn", spinor(L, F2).conj(), cubic,
                     spinor(Lp, F2), WT, optimize=True)


for F2, parity in ((3, "even"), (1, "odd"), (3, "odd"), (5, "odd")):
    for L in channels(F2, parity):
        for Lp in channels(F2, parity):
            block = angular_block(L, Lp, F2)
            formula = float(L == Lp) - mu * lam(F2, L, Lp)
            assert abs(np.trace(block) / (F2 + 1) - formula) < 1e-10
            if F2 < 5:   # warping has no first-order effect for F < 2
                assert np.allclose(block, formula * np.eye(F2 + 1), atol=1e-10)


# ---------- Test: dipole selection by parity ----------
def dipole(L, F2, Lp, F2p):
    return np.abs(np.einsum("msp,nsp,p->mn", spinor(L, F2).conj(),
                            spinor(Lp, F2p), WT * CT)).max()


for L in (0, 2):
    assert max(dipole(L, 3, Lp, 3) for Lp in (0, 2)) < 1e-12
assert min(dipole(0, 3, 1, F2) for F2 in (1, 3, 5)) > 0.1

# ---------- Levels without core ----------
odd_levels = (("2P3/2", 3, 0), ("2P5/2", 5, 0), ("3P3/2", 3, 1),
              ("3P5/2", 5, 1), ("2P1/2", 1, 0))
names = [q[0] for q in odd_levels]


def bindings(depth_meV, width_nm):
    """Binding energies in meV: two even F=3/2 levels, then the odd levels."""
    args = dict(depth=depth_meV / Ry, width=width_nm / a_star)
    even = -Ry * solve(3, "even", **args)[0][:2]
    spectra = {F2: -Ry * solve(F2, "odd", **args)[0] for F2 in (1, 3, 5)}
    return even, np.array([spectra[F2][n] for _, F2, n in odd_levels])


even0, odd0 = bindings(0.0, 0.25)
vec_S = solve(3, "even")[1][:, 0]
vec_P = solve(3, "odd")[1][:, 0]


def core_weight(vector, parity, width_nm):
    return expect(vector, parity, 3, extra=(a_star / width_nm) ** 2)


slope_S = np.log2(core_weight(vec_S, "even", 0.2) / core_weight(vec_S, "even", 0.1))
slope_P = np.log2(core_weight(vec_P, "odd", 0.2) / core_weight(vec_P, "odd", 0.1))
assert abs(slope_S - 3) < 0.15 and abs(slope_P - 5) < 0.15

core_nm = 0.25
wS, wP = core_weight(vec_S, "even", core_nm), core_weight(vec_P, "odd", core_nm)
weak = 200.0  # meV, weak enough for first-order theory
weak_even, weak_odd = bindings(weak, core_nm)
assert abs((weak_even[0] - even0[0]) / (weak * wS) - 1) < 0.1
assert abs((weak_odd[0] - odd0[0]) / (weak * wP) - 1) < 0.1

# ---------- Three acceptors ----------
targets = (11.0, 12.0, 13.0)  # meV, rough span of the group-III series
assert even0[0] < targets[0]


def acceptor_series(width_nm):
    rows = []
    for target in targets:
        def miss(depth_meV):
            e = solve(3, "even", depth=depth_meV / Ry, width=width_nm / a_star)[0][0]
            return -Ry * e - target
        depth = brentq(miss, 0.0, 3e4 * (0.25 / width_nm) ** 2, xtol=1e-6)
        even, odd = bindings(depth, width_nm)
        rows.append((depth, even, odd, even[0] - odd))
    return rows


series = acceptor_series(core_nm)
wide = acceptor_series(2 * core_nm)


def spacing_spread(rows):
    gaps = np.array([row[3][1:] - row[3][0] for row in rows])
    return np.ptp(gaps, axis=0).max()


line_spread = np.ptp([row[3][0] for row in series])
spread, spread_wide = spacing_spread(series), spacing_spread(wide)
assert spread < 0.01 * line_spread and spread_wide < 0.01 * line_spread
depth3, even3, odd3, _ = series[-1]
shift_odd = odd3 - odd0
shift_2S = even3[1] - even0[1]
assert shift_2S > 20 * np.abs(shift_odd).max()

# ---------- Neglected effects ----------
# Cubic warping of 2P5/2, first order only; higher orders are of similar size
v5 = solve(5, "odd")[1][:, 0]
warp = np.zeros((6, 6), complex)
for i, L in enumerate((1, 3)):
    for j, Lp in enumerate((1, 3)):
        k2 = v5[i * NB:(i + 1) * NB] @ radial(L, Lp, 2, alpha_k) @ v5[j * NB:(j + 1) * NB]
        warp += k2 * (angular_block(L, Lp, 5)
                      - (float(L == Lp) - mu * lam(5, L, Lp)) * np.eye(6))
warp_levels = -Ry * np.linalg.eigvalsh(warp)   # change of binding energy
values, counts = np.unique(np.round(warp_levels, 7), return_counts=True)
assert sorted(counts) == [2, 4]
quartet, doublet = values[counts == 4][0], values[counts == 2][0]

# Odd tetrahedral core term as strong as the even one, angular factors set to one
width = core_nm / a_star
e_even, v_even = solve(3, "even", depth=depth3 / Ry, width=width)
mixing = []
for _, F2, n in odd_levels:
    e_odd, v_odd = solve(F2, "odd", depth=depth3 / Ry, width=width)
    element = np.zeros(len(e_even))
    for i, L in enumerate(channels(F2, "odd")):
        for j, Lp in enumerate((0, 2)):
            element += np.abs(v_odd[i * NB:(i + 1) * NB, n]
                              @ radial(L, Lp, 0, alpha, 1 / width**2)
                              @ v_even[j * NB:(j + 1) * NB])
    element *= depth3 / Ry
    gap = np.abs(e_even - e_odd[n])
    mixing.append(Ry * np.sum(np.sqrt(gap**2 / 4 + element**2) - gap / 2))
assert max(mixing) < 0.1

T = 8.0
kT = sc.k * T / sc.e * 1e3
population = np.exp(-series[0][3][0] / kT)
rms_nm = a_star * np.sqrt(expect(v5, "odd", 5, power=2))
density = 1e14
distance_nm = density ** (-1 / 3) * 1e7

# ---------- Output ----------
print(f"Luttinger parameters g1, g2, g3: {g1}, {g2}, {g3}; permittivity {eps}")
print(f"mu = {mu:.4f}; Ry* = {Ry:.3f} meV; a* = {a_star:.2f} nm")
for label, eg, el in cross_checks:
    print(f"{label} binding, Gaussian / Laguerre basis: {eg:.4f} / {el:.4f} meV")
print(f"No core: 1S3/2 {even0[0]:.3f}, 2S3/2 {even0[1]:.3f} meV")
print("No core, odd: " + ", ".join(f"{n} {b:.3f}" for n, b in zip(names, odd0)) + " meV")
print(f"Core range {core_nm} nm; core weight 1S3/2 {wS:.3e}, 2P3/2 {wP:.3e}")
print(f"Core weight ratio 1S3/2 to 2P3/2: {wS / wP:.0f}")
print(f"Power of core range in weight: 1S3/2 {slope_S:.3f}, 2P3/2 {slope_P:.3f}")
print("Columns below: " + ", ".join(names))
for target, (depth, even, odd, lines) in zip(targets, series):
    print(f"Acceptor with binding {target:.0f} meV: core depth {depth / 1e3:.3f} eV")
    print("  line energies (meV): " + ", ".join(f"{q:.4f}" for q in lines))
    print("  spacing from first line (meV): "
          + ", ".join(f"{q:.5f}" for q in lines[1:] - lines[0]))
    print("  odd-level shifts (ueV): "
          + ", ".join(f"{1e3 * q:.3f}" for q in odd - odd0))
    print(f"  2S3/2 shift: {even[1] - even0[1]:.4f} meV")
print(f"Spread of first line over acceptors: {line_spread:.4f} meV")
print(f"Largest spread of a spacing: {1e3 * spread:.3f} ueV")
print(f"Same with core range {2 * core_nm} nm: {1e3 * spread_wide:.3f} ueV")
print("Core depths for that range: " + ", ".join(f"{q[0] / 1e3:.3f}" for q in wide) + " eV")
print(f"2P3/2 shift / first-order value, 13 meV acceptor: {shift_odd[0] / (depth3 * wP):.3f}")
print(f"Heavy-hole mass along [100], [111]: {1 / (g1 - 2 * g2):.3f}, {1 / (g1 - 2 * g3):.3f} m0")
print(f"First-order warping of 2P5/2 binding: fourfold {quartet:+.3f}, twofold {doublet:+.3f} meV")
print("Parity-mixing size estimate (ueV): " + ", ".join(f"{1e3 * q:.3f}" for q in mixing))
print(f"13 meV binding / split-off energy ({split_off_meV:.0f} meV): {targets[-1] / split_off_meV:.3f}")
print(f"kT at {T:.0f} K: {kT:.3f} meV; Boltzmann factor of 2P3/2, 11 meV acceptor: {population:.1e}")
print(f"2P5/2 rms radius {rms_nm:.1f} nm; cube root of volume per acceptor at {density:.0e} cm^-3: {distance_nm:.0f} nm")
print("all assertions hold")
```

Printed output:

```
Luttinger parameters g1, g2, g3: 13.4, 4.2, 5.7; permittivity 15.4
mu = 0.7612; Ry* = 4.281 meV; a* = 10.92 nm
1S3/2 binding, Gaussian / Laguerre basis: 9.5318 / 9.5318 meV
2P3/2 binding, Gaussian / Laguerre basis: 4.1076 / 4.1076 meV
2P5/2 binding, Gaussian / Laguerre basis: 2.4006 / 2.4007 meV
No core: 1S3/2 9.532, 2S3/2 2.829 meV
No core, odd: 2P3/2 4.108, 2P5/2 2.401, 3P3/2 1.857, 3P5/2 1.225, 2P1/2 0.608 meV
Core range 0.25 nm; core weight 1S3/2 2.517e-04, 2P3/2 1.354e-07
Core weight ratio 1S3/2 to 2P3/2: 1859
Power of core range in weight: 1S3/2 2.928, 2P3/2 4.924
Columns below: 2P3/2, 2P5/2, 3P3/2, 3P5/2, 2P1/2
Acceptor with binding 11 meV: core depth 3.178 eV
  line energies (meV): 6.8919, 8.5993, 9.1427, 9.7748, 10.3923
  spacing from first line (meV): 1.70737, 2.25078, 2.88288, 3.50034
  odd-level shifts (ueV): 0.479, 0.041, 0.170, 0.015, 0.000
  2S3/2 shift: 0.1793 meV
Acceptor with binding 12 meV: core depth 4.098 eV
  line energies (meV): 7.8918, 9.5993, 10.1427, 10.7748, 11.3923
  spacing from first line (meV): 1.70752, 2.25089, 2.88304, 3.50050
  odd-level shifts (ueV): 0.639, 0.054, 0.227, 0.020, 0.000
  2S3/2 shift: 0.2882 meV
Acceptor with binding 13 meV: core depth 4.687 eV
  line energies (meV): 8.8917, 10.5993, 11.1426, 11.7748, 12.3923
  spacing from first line (meV): 1.70762, 2.25096, 2.88314, 3.50061
  odd-level shifts (ueV): 0.747, 0.062, 0.265, 0.023, 0.000
  2S3/2 shift: 0.3880 meV
Spread of first line over acceptors: 1.9997 meV
Largest spread of a spacing: 0.269 ueV
Same with core range 0.5 nm: 1.710 ueV
Core depths for that range: 0.550, 0.760, 0.910 eV
2P3/2 shift / first-order value, 13 meV acceptor: 1.177
Heavy-hole mass along [100], [111]: 0.200, 0.500 m0
First-order warping of 2P5/2 binding: fourfold +0.255, twofold -0.510 meV
Parity-mixing size estimate (ueV): 3.639, 0.296, 1.542, 0.123, 0.000
13 meV binding / split-off energy (290 meV): 0.045
kT at 8 K: 0.689 meV; Boltzmann factor of 2P3/2, 11 meV acceptor: 4.6e-05
2P5/2 rms radius 28.6 nm; cube root of volume per acceptor at 1e+14 cm^-3: 215 nm
all assertions hold
```
